# Water, Not Hydroxide, Is the Net Oxidant in Alkaline Silicon Etching

A silicon wafer lies in hot potassium hydroxide solution. Bubbles rise from the exposed areas, the silicon recedes, and the gas is hydrogen. No wire is attached and no oxidizing agent has been added. Silicon enters the bath as silicate, in which its oxidation number is +4, so every atom has given up four electrons. Something in the bath took them.

## The belief and its appeal

The obvious candidate is hydroxide. It is the reagent one weighs out, and it is used up as the bath works. Over a range of compositions more of it gives faster etching. The usual overall equation,

$$\mathrm{Si+2\,OH^-+2\,H_2O\rightarrow SiO_2(OH)_2^{2-}+2\,H_2},\tag{1}$$

has hydroxide on the left, as an oxidant should be. Its hydrogen has oxidation number +1, just as in water, so it could in principle be reduced to $\mathrm{H_2}$.

Equation (1) cannot settle the matter. Six hydrogen atoms stand on its left; four end in $\mathrm{H_2}$ and two in silicate, and the equation does not say which went where. A label would not help either, because water and hydroxide exchange protons rapidly. The question has a definite answer when it is put to the net half-reaction: when electrons are consumed in an aqueous bath and hydrogen appears, what is used up and what is produced?

## The reduction half-reaction

The species available are $\mathrm{H_2O}$, $\mathrm{OH^-}$, $\mathrm{H_2}$ and electrons. Let their coefficients be $a$, $b$, $c$ and $d$, negative for reactants and positive for products. Conservation of oxygen, hydrogen and charge requires

$$a+b=0,\qquad 2a+b+2c=0,\qquad -b-d=0.$$

The first equation gives $b=-a$. The second then becomes $a+2c=0$, so $c=-a/2$. The third gives $d=-b=a$. One free factor remains, which is the size of the reaction. Four electrons consumed means $d=-4$, hence $a=-4$, $b=4$, $c=2$:

$$\mathrm{4\,H_2O+4\,e^-\rightarrow4\,OH^-+2\,H_2}.\tag{2}$$

Hydroxide is a product of the reduction. If water is excluded by setting $a=0$, all the other coefficients vanish: hydroxide, hydrogen and electrons alone cannot be balanced, because the oxygen of the hydroxide has nowhere to go.

A defender of hydroxide may offer the oxide ion as that missing destination:

$$\mathrm{4\,OH^-+4\,e^-\rightarrow4\,O^{2-}+2\,H_2}.$$

In water the oxide ion is a strong base and is hydrolysed,

$$\mathrm{4\,O^{2-}+4\,H_2O\rightarrow8\,OH^-}.$$

In the sum the oxide cancels, four of the eight hydroxides cancel, and equation (2) returns. The detour changes the imagined path but not the net reaction. It also shows where the conclusion would fail. In a medium with neither water nor any other proton donor besides hydroxide, such as an idealized dry hydroxide melt, the second step is impossible, and hydroxide could then be the net acceptor. The statement defended here belongs to aqueous baths.

## The oxidation half-reaction

Dissolved silicate can carry different numbers of protons. Write it as $\mathrm{SiO}_n(\mathrm{OH})_{4-n}^{\,n-}$, where $n$ counts the protons lost from $\mathrm{Si(OH)_4}$; the values considered for the bath are $n=0,1,2$. With oxygen at $-2$ and hydrogen at $+1$, the oxidation number $z$ of silicon obeys

$$z-8+(4-n)=-n,$$

so $z=4$ for every $n$. Losing a proton does not change the electron count.

Let $p$ hydroxides enter the oxidation and $q$ waters leave it:

$$\mathrm{Si}+p\,\mathrm{OH^-}\rightarrow\mathrm{SiO}_n(\mathrm{OH})_{4-n}^{\,n-}+q\,\mathrm{H_2O}+4\,\mathrm{e^-}.$$

Charge requires $-p=-n-4$, so $p=4+n$. Oxygen requires $p=4+q$, so $q=n$. Hydrogen then agrees, since $(4-n)+2n=4+n$. Therefore

$$\mathrm{Si}+(4+n)\mathrm{OH^-}\rightarrow\mathrm{SiO}_n(\mathrm{OH})_{4-n}^{\,n-}+n\,\mathrm{H_2O}+4\,\mathrm{e^-}.\tag{3}$$

Hydroxide stands on the side of the element being oxidized. In this half-reaction it supplies oxygen to silicon and, for $n>0$, also removes protons; it does not take silicon's electrons.

Add (2) and (3). The electrons cancel, four hydroxides cancel, and $n$ waters cancel:

$$\mathrm{Si}+n\,\mathrm{OH^-}+(4-n)\mathrm{H_2O}\rightarrow\mathrm{SiO}_n(\mathrm{OH})_{4-n}^{\,n-}+2\,\mathrm{H_2}.\tag{4}$$

The case $n=0$ is the most instructive:

$$\mathrm{Si+4\,H_2O\rightarrow Si(OH)_4+2\,H_2}.$$

All four electrons have been transferred and no hydroxide has been consumed. The two hydroxides of equation (1) can be accounted for separately, whatever the order of events at the surface, by the acid-base reaction

$$\mathrm{Si(OH)_4+2\,OH^-\rightarrow SiO_2(OH)_2^{2-}+2\,H_2O},$$

in which no oxidation number changes. This reaction also returns two waters, which is why (1) shows two waters rather than four.

Carried formally to $n=4$, equation (4) reads $\mathrm{Si+4\,OH^-\rightarrow SiO_4^{4-}+2\,H_2}$, with no net water at all. Even then, in an aqueous bath, the reduction is (2); its four waters are hidden because (3) returns four. Reading the oxidant from the left side of an overall equation is therefore unsafe.

## The same count, bond by bond

Free electrons need not cross the interface for this bookkeeping to hold. Consider a silicon surface whose free bonds end in hydrogen, and a schematic path with two kinds of step:

$$\mathrm{Si{-}H+H_2O\rightarrow Si{-}OH+H_2},\tag{5}$$

$$\mathrm{Si{-}Si+H_2O\rightarrow Si{-}OH+Si{-}H}.\tag{6}$$

Let $u$ steps of type (5) and $v$ of type (6) occur per dissolved atom. Each makes one Si–O bond and the product has four, so $u+v=4$. Step (5) removes a surface hydride and step (6) makes one, so a steady hydride coverage requires $u=v$. Hence $u=v=2$: four waters are consumed and two hydrogen molecules are released.

For the electrons, assign each bonding pair to the more electronegative partner, in the order Si < H < O. In (6) two silicon atoms each lose one electron, and a hydrogen from water goes from $+1$ to $-1$. In (5) the surface hydride goes from $-1$ to $0$ and a hydrogen from water from $+1$ to $0$. Two steps of each kind give water's hydrogen $2\times2+2\times1=6$ electrons, while the old hydrides give up 2. The net gain of hydrogen is 4, equal to the loss by silicon.

Nothing here depends on the crystal face. Alkaline etching is strongly anisotropic in rate, but the steady stoichiometry is the same on every face. A finite crystal shows what "steady" means. Let it have $N$ atoms, $M$ initial surface hydrides and $B$ Si–Si bonds. Four bonds per atom give $4N=2B+M$. Each Si–Si bond, when cut, creates one new hydride, and every hydride finally leaves through (5), so the number of hydrogen molecules is

$$M+B=M+\frac{4N-M}{2}=2N+\frac M2.$$

The water used is one molecule per cut bond and one per hydride: $B+(M+B)=4N$. A diamond-lattice crystal with $N=216$ and $M=198$ was dismantled atom by atom in a count, once in order along a (100) normal and once along a (111) normal. Both orders gave 864 waters, which is $4\times216$, and 531 hydrogen molecules, which is $432+99$. The excess of 99 comes from hydrides present at the start. For a thick wafer it is negligible beside $2N$.

## Why the rate misleads

Hydroxide can speed the etching without being the net oxidant. Step (5), for example, could proceed in two parts:

$$\mathrm{Si{-}H+OH^-\rightarrow Si{-}O^-+H_2},$$

$$\mathrm{Si{-}O^-+H_2O\rightarrow Si{-}OH+OH^-}.$$

In the first part hydroxide's own hydrogen even enters the gas. The second restores the hydroxide from water, and the sum is (5) again. Hydroxide acts as a catalyst, and the claim about water concerns the sum, not each encounter.

A simpler model cycle shows what a rate measurement can reveal. Free sites, at concentration $X$, are attacked by hydroxide of concentration $h$ at rate $k_1hX$. Attacked sites, at concentration $Y$, react with abundant water at rate $k_2Y$, releasing hydrogen and hydroxide and exposing a fresh site. In the steady state $k_1hX=k_2Y$. With $s=X+Y$ sites in all, $X=k_2Y/(k_1h)$, so

$$s=Y\,\frac{k_1h+k_2}{k_1h},\qquad \frac{k_2Y}{s}=\frac{k_1k_2h}{k_1h+k_2}.\tag{7}$$

For $k_1h\ll k_2$ the rate per site is $k_1h$, of first order in hydroxide. For $k_1h\gg k_2$ it saturates at $k_2$.

Take $k_1=1$ L/(mol s), $k_2=100$ s$^{-1}$ and $s=0.001$ mol/L. Doubling $h$ from 1 to 2 mol/L changes (7) from $100/101$ to $200/102$ per second, a factor of 1.98, and the order is $\log_2 1.98\approx0.986$. Integrated over 100 s, the cycle at 1 mol/L loses 0.0001 hydroxide per hydrogen molecule; the missing part is held on attacked sites.

Now change one thing: let the second step not return the hydroxide. The apparent order, from the hydrogen made in the same 100 s, is 0.987, practically the same. Yet one hydroxide is lost per hydrogen molecule. Near-first-order kinetics is thus compatible with consumption and with regeneration, and cannot identify the oxidant.

## What hydroxide does to the driving force

One might expect added hydroxide to strengthen the oxidizing couple. In an aqueous bath it does the opposite. This shift does not by itself identify the oxidant: the formal hydroxide/oxide couple, with its oxide in equilibrium with water, has the same potential. The identification rests on the net balance (2), and the shift follows from it. Let $k_\mathrm{B}$ be Boltzmann's constant, $T$ the temperature and $e$ the elementary charge. Treat the solution as ideal, with concentrations relative to 1 mol/L, hydrogen at 1 atm and water at unit activity. Measure potentials from a hydrogen electrode in 1 mol/L hydroxide at the same temperature. The Nernst equation for (2) has four hydroxides among the products and four electrons:

$$E_\mathrm{w}=-\frac{k_\mathrm{B}T}{4e}\ln h^4=-\frac{k_\mathrm{B}T}{e}\ln h.\tag{8}$$

More hydroxide makes water a weaker oxidant.

The silicon couple shifts too. The first proton loss, $\mathrm{Si(OH)_4+OH^-\rightleftharpoons SiO(OH)_3^-+H_2O}$, has equilibrium constant $B_1$, and the second has $B_2$. If $c_0$ is the concentration of $\mathrm{Si(OH)_4}$, the three forms have concentrations $c_0$, $B_1hc_0$ and $B_1B_2h^2c_0$. The total dissolved silicon is therefore

$$x=c_0P,\qquad P=1+B_1h+B_1B_2h^2,$$

and the mean number of protons lost is

$$\bar n=\frac{B_1h+2B_1B_2h^2}{P}=\frac{d\ln P}{d\ln h}.\tag{9}$$

Write (3) for $n=0$ as a reduction, $\mathrm{Si(OH)_4+4\,e^-\rightarrow Si+4\,OH^-}$. With $E_0$ the standard voltage of the reaction (4) at $n=0$, its potential is

$$E_\mathrm{Si}=-E_0+\frac{k_\mathrm{B}T}{4e}\ln\frac{x}{Ph^4}.$$

Subtracting this from (8), the terms in $h^4$ cancel:

$$E_\mathrm{w}-E_\mathrm{Si}=E_0+\frac{k_\mathrm{B}T}{4e}\ln\frac Px.\tag{10}$$

At fixed $x$, a tenfold rise in $h$ near a given composition lowers $E_\mathrm{w}$ at the rate $(k_\mathrm{B}T/e)\ln10$ per decade. By (9), it lowers $E_\mathrm{Si}$ by $(4+\bar n)/4$ times as much. The driving voltage thus rises by $\bar n/4$ of that unit per decade. The gain comes entirely from deprotonation of the product. When $B_1h\ll1$, $\bar n$ tends to zero and hydroxide no longer affects the driving voltage, although it may still affect the rate.

## A bath in numbers

Take one litre of 6 mol/L potassium hydroxide at 353 K, etching 300 µm deep over 50 cm² at 1 µm/min. The etch lasts 300 min. The volume removed is $50\times0.03=1.5$ cm³, and with a molar volume of 12.06 cm³/mol this is 0.1244 mol of silicon. The electrons transferred amount to $4\times0.1244=0.498$ mol. Spread over the area and time, this equals 53 mA/cm², although no net current flows: oxidation and reduction balance on the wafer.

With rough constants $B_1=10^4$ and $B_2=10$ L/mol, the charge balance $h+\bar n x=6$ mol/L gives $h=5.75$ mol/L and $\bar n=1.98$. Most of the silicate has lost two protons. The budgets are:

| | hydroxide (mol) | water (mol) |
|---|---:|---:|
| oxidation, (3) | −0.744 | +0.247 |
| reduction, (2) | +0.498 | −0.498 |
| net | −0.247 | −0.251 |

The reduction row answers the question: while 0.498 mol of electrons is accepted, 0.498 mol of water disappears and 0.498 mol of hydroxide appears. The net loss of hydroxide is real, but it is $\bar n$ times the dissolved silicon, $1.98\times0.1244$ mol, and measures deprotonation. That the two net losses are nearly equal reflects $\bar n\approx2$; it does not mean that water and hydroxide share the electrons.

At this temperature each tenfold increase in hydroxide lowers the water potential by 70 mV and, near the final composition, the silicon potential by 105 mV. The driving voltage gains 35 mV. With a rough $E_0=0.9$ V, equation (10) gives 1.03 V in the bath. At the same dissolved silicon and temperature but $h=10^{-7}$ mol/L it gives 0.92 V. The second state is formal, since so much silicic acid would precipitate as silica. Still, most of the driving voltage is there almost without hydroxide. A positive voltage permits the reaction; it does not set its speed.

## The real bath

The concentration, temperature and rate are rough typical values for etching (100) silicon, and the depth is of the order used for membranes etched from the back of a wafer. A large omission in the material budget is water vapour. The reaction makes 0.249 mol of hydrogen, or 7.2 L dry at 1 atm and bath temperature. If the gas leaves saturated at a rough vapour pressure of 0.33 atm, its volume is 10.8 L and it carries off 0.12 mol of water, about half the net chemical consumption. Weighing the bath would therefore not measure the water reacted, even before evaporation from the open surface is counted.

Carbon dioxide taken up from the air, which also consumes hydroxide, is left out. The other corrections estimated here are smaller. With an assumed solubility of 0.001 mol/L, which is high for so concentrated a solution, 0.4 % of the hydrogen would stay dissolved. Across an assumed stagnant layer of 0.01 cm, with a diffusion coefficient of $5\times10^{-5}$ cm²/s, hydroxide at the surface is depleted by about 1 %. This takes silicate to diffuse as fast as hydroxide; slower silicate would set up an electric field that increases the depletion. A water activity of 0.7 shifts the driving voltage by −5.5 mV, and a hydroxide activity coefficient of 3 by +17 mV, both at fixed $\bar n$ and with the silicate left ideal. The constants $B_1$ and $B_2$ are less certain in so concentrated a solution. If $B_2$ were ten times smaller at the same final hydroxide concentration, $\bar n$ would be 1.85 and the hydroxide loss about 7 % lower, with the electron count unchanged.

The assumption that can change the answer itself is the absence of another electron acceptor. Dissolved oxygen is always a candidate in an open bath. At a rough 0.0001 mol/L, and with the same layer and diffusion coefficient, it could accept at most about 0.4 % of the electrons in this model. An added oxidant, or an external circuit that draws electrons from the wafer, could take a much larger share. Hydrogen would then fall below two molecules per silicon atom, and water would no longer be the sole acceptor. In the plain alkaline bath it accepts nearly all of them. The full set of values is in the numerical output below.

## Table of computed values

```
Reduction coefficients: {'H2O': -4, 'OH-': 4, 'H2': 2, 'e-': -4}
Overall, n=0: {'Si': -1, 'OH-': 0, 'H2O': -4, 'silicate0': 1, 'H2': 2}
Overall, n=1: {'Si': -1, 'OH-': -1, 'H2O': -3, 'silicate1': 1, 'H2': 2}
Overall, n=2: {'Si': -1, 'OH-': -2, 'H2O': -2, 'silicate2': 1, 'H2': 2}
Formal n=4 overall: {'Si': -1, 'OH-': -4, 'H2O': 0, 'silicate4': 1, 'H2': 2}
Steps per Si (hydride, backbond): [2 2]
Crystal 100: N, M, H2O, H2 = (216, 198, 864, 531)
Crystal 111: N, M, H2O, H2 = (216, 198, 864, 531)
Cycle k1: 1 L/(mol s)
Cycle k2: 100 1/s
Cycle sites: 0.001 mol/L
Cycle duration: 100 s
Order, hydroxide regenerated: 0.9858
Order, hydroxide consumed: 0.9871
OH- lost per H2, regenerated, h=1 mol/L: 0.0001
OH- lost per H2, consumed, h=1 mol/L: 1
Temperature (rough): 353 K
Initial KOH (rough): 6 mol/L
Bath volume: 1 L
Etch rate (rough): 1 um/min
Depth: 300 um
Open area: 50 cm2
B1, B2 (rough): 10000, 10 L/mol
Standard voltage (rough): 0.9 V
Silicon molar volume: 12.06 cm3/mol
Silicon dissolved: 0.1244 mol
Etch time: 300 min
Electrons transferred: 0.4976 mol
Equivalent current density: 53.34 mA/cm2
Hydrogen made: 0.2488 mol
Dry hydrogen at 1 atm and bath temperature: 7.206 L
Mean protons lost, nbar: 1.983
Final hydroxide: 5.753 mol/L
OH- taken by oxidation: 0.7442 mol
OH- made by reduction: 0.4976 mol
OH- net used: 0.2467 mol
Water taken by reduction: 0.4976 mol
Water returned by oxidation: 0.2467 mol
Water net used: 0.2509 mol
Water potential per OH- decade: -70.04 mV
Si potential per OH- decade: -104.8 mV
Driving voltage per OH- decade: 34.72 mV
Driving voltage in bath: 1.03 V
Formal voltage at 1e-7 mol/L OH-: 0.9159 V
Vapour; H2 solubility (rough): 0.33 atm; 0.001 mol/L
O2; diffusion; layer (rough): 0.0001 mol/L; 5e-05 cm2/s; 0.01 cm
Water activity; OH- coefficient (rough): 0.7; 3
Wet gas volume: 10.8 L
Water carried off as vapour: 0.123 mol
Hydrogen left dissolved: 0.4 %
Largest O2 share of electrons: 0.36 %
Surface OH- depletion: 0.95 %
Voltage shift, water activity: -5.5 mV
Voltage shift, OH- activity: 17 mV
nbar if B2 is ten times smaller: 1.85
```
